Dear colleague,

The carrier density of your HgTe well at the critical width of 6.3 nm follows from one energy scale and one length scale, and a single ratio decides whether doping or temperature sets it. I take independent carriers in thermal equilibrium and an isotropic linear spectrum. Energies are counted from the crossing point, $\mu$ is the chemical potential, and $n$ and $p$ are electrons and holes per unit area:
\begin{equation}
E_\pm(k)=\pm\hbar v k .
\end{equation}
The degeneracy $g$ counts the states at each wave vector and branch, summed over cones. For the well I assume one cone built from two Kramers-conjugate blocks, so $g=$ 2, and a velocity $v=$ 700 km/s. The numbers below belong to this model.

\section*{What dimensions fix}

The spectrum contains $\hbar$ and $v$ through the product $\hbar v$, an energy times a length. Together with $k_BT$ it gives one length,
\begin{equation}
L_T=\frac{\hbar v}{k_BT},
\end{equation}
and one dimensionless variable, $\eta=\mu/k_BT$. A density per area must therefore read $n=g\,L_T^{-2}\,\Phi(\eta)$, where the factor $g$ appears because independent carriers fill each degenerate copy equally. At $T=$ 77 K the model has $L_T=$ 69.4 nm, or 11.0 well widths.

To find $\Phi$, count states. A ring in $k$-space holds $g\,k\,dk/2\pi$ states per area, so the density of states is
\begin{equation}
D(E)=\frac{g|E|}{2\pi(\hbar v)^2}.
\end{equation}
Filling the upper branch with the Fermi function, and setting $x=E/k_BT$, gives
\begin{equation}
n=K F_1(\eta),\qquad p=K F_1(-\eta),\qquad K=\frac{g}{2\pi L_T^2},
\label{eq:n}
\end{equation}
\begin{equation}
F_1(\eta)=\int_0^\infty\frac{x\,dx}{e^{x-\eta}+1}.
\end{equation}
The hole result follows because an empty state at $-E$ has the probability $1/(e^{(E+\mu)/k_BT}+1)$. For fourfold degeneracy $K=(2/\pi)L_T^{-2}$, twice the value for $g=2$.

\section*{An identity for the total density}

Differentiating under the integral and integrating by parts gives
\begin{equation}
F_1'(\eta)=\int_0^\infty\frac{dx}{e^{x-\eta}+1}=\ln(1+e^\eta).
\label{eq:deriv}
\end{equation}
Hence $F_1(\eta)+F_1(-\eta)$ has the derivative $\ln(1+e^\eta)-\ln(1+e^{-\eta})=\eta$. The constant of integration is $2F_1(0)$. Expanding the Fermi function in powers of $e^{-x}$ gives
\begin{equation}
F_1(0)=\sum_{j=1}^\infty\frac{(-1)^{j+1}}{j^2}=\frac{\pi^2}{12}.
\end{equation}
Therefore, at every $\mu$ and $T$ of the model,
\begin{equation}
n+p=\frac{g}{4\pi(\hbar v)^2}\left[\mu^2+\frac{\pi^2}{3}(k_BT)^2\right].
\label{eq:sum}
\end{equation}
At $\mu=0$ the two densities are equal, and
\begin{equation}
n_i=\frac{\pi g}{24}\left(\frac{k_BT}{\hbar v}\right)^2 .
\label{eq:ni}
\end{equation}
This is 54.3 $\mu$m$^{-2}$ at 77 K and 824 $\mu$m$^{-2}$ at 300 K. The increase is the square of the temperature ratio.

\section*{Fixed chemical potential}

Suppose a reservoir holds $\mu$. There are three regimes.

\textbf{Degenerate electrons}, $\mu\gg k_BT$. Equation~\eqref{eq:sum} gives
\begin{equation}
n=\frac{g}{4\pi(\hbar v)^2}\left[\mu^2+\frac{\pi^2}{3}(k_BT)^2\right]-p,
\qquad p\simeq K e^{-\mu/k_BT}.
\end{equation}
The power series in temperature stops at $T^2$, and the remainder is the hole density. At $T=0$ this leaves $n=g\mu^2/4\pi(\hbar v)^2$.

\textbf{Near neutrality}, $|\mu|\ll k_BT$. Integrating the expansion of \eqref{eq:deriv} gives
\begin{equation}
F_1(\eta)=\frac{\pi^2}{12}+\eta\ln2+\frac{\eta^2}{4}+\frac{\eta^3}{24}+\dots,
\label{eq:small}
\end{equation}
so the leading correction to $n=n_i$ is the relative amount $(12\ln2/\pi^2)\,\mu/k_BT$.

\textbf{Dilute electrons}, $-\mu\gg k_BT$. Expanding in $e^\eta$ gives
\begin{equation}
n=K\left(e^{\eta}-\tfrac14e^{2\eta}+\dots\right).
\end{equation}

The two terms in \eqref{eq:sum} are equal at $|\mu|=\pi k_BT/\sqrt3$, which is 12.0 meV at 77 K. This marks the crossover between a total density set by $\mu$ and one set by $T$. At fixed $\mu$ and $T$ the velocity and degeneracy produce no crossover: the density scales as $g/v^2$ throughout.

The product $np$ depends on $\mu$. From \eqref{eq:small},
\begin{equation}
\frac{np}{n_i^2}=1-\frac{144}{\pi^4}\left(\ln^22-\frac{\pi^2}{24}\right)\eta^2+\dots,
\label{eq:np}
\end{equation}
and the bracket is positive. Moving $\mu$ away from neutrality thus lowers the product.

\section*{Fixed doping and compensation}

Now let fully ionised donors and acceptors, with sheet densities $N_D$ and $N_A$, supply the neutralising charge. Then
\begin{equation}
n-p=N,\qquad N=N_D-N_A .
\end{equation}
Take $N>0$; for $N<0$ exchange electrons with holes and reverse $\mu$. Define the zero-temperature Fermi energy and the reduced temperature by
\begin{equation}
E_F=\hbar v\sqrt{\frac{4\pi N}{g}},\qquad
t=\frac{k_BT}{E_F}=\frac{k_BT}{\hbar v}\sqrt{\frac{g}{4\pi N}} .
\end{equation}
Since $K=2Nt^2$, neutrality becomes
\begin{equation}
F_1(\eta)-F_1(-\eta)=\frac{1}{2t^2}.
\label{eq:neutral}
\end{equation}
Temperature, net doping, velocity and degeneracy therefore enter $n/N$ through $t$ alone.

\textbf{Small $t$}: low $T$, large $N$, large $v$ or small $g$. The left side of \eqref{eq:neutral} is $\eta^2/2+\pi^2/6-2F_1(-\eta)$. Dropping the exponentially small last term gives
\begin{equation}
\mu\simeq E_F\sqrt{1-\frac{\pi^2t^2}{3}}
\simeq E_F\left(1-\frac{\pi^2t^2}{6}\right).
\label{eq:lowmu}
\end{equation}
Putting this $\mu$ into the hole density gives
\begin{equation}
n=N+p,\qquad
p\simeq2Nt^2e^{-1/t}\left(1+\frac{\pi^2t}{6}\right).
\end{equation}

\textbf{Large $t$}: high $T$, strong compensation, small $v$ or large $g$. By \eqref{eq:small}, the neutrality condition is $2\eta\ln2+\eta^3/12+\dots=1/2t^2$. With $y=1/(4t^2\ln2)$, iteration gives
\begin{equation}
\frac{\mu}{k_BT}=y-\frac{y^3}{24\ln2}+\dots,\qquad
\mu\simeq\frac{E_F^2}{4\ln2\,k_BT}.
\label{eq:highmu}
\end{equation}
Inserting the leading term in \eqref{eq:sum}, and using $n_i/N=\pi^2t^2/6$, yields
\begin{equation}
n=n_i+\frac N2+\frac{\pi^2}{192\ln^22}\frac{N^2}{n_i}+\dots .
\label{eq:highn}
\end{equation}
The hole density has $-N/2$ in place of $+N/2$. If one imposed $np=n_i^2$, the quadratic $n(n-N)=n_i^2$ would give the last coefficient as $1/8$. The cone has the smaller coefficient 0.107, in line with the reduced product in \eqref{eq:np}.

\section*{Where the crossovers lie}

The density asymptotes $n=N$ and $n=n_i$ meet at $t=\sqrt6/\pi$. There \eqref{eq:neutral} gives $n/N=$ 1.60, so neither asymptote alone gives the density at the meeting point. For $N=$ 1000 $\mu$m$^{-2}$ and, where temperature is held fixed, $T=$ 77 K, the crossover can be reached by changing one parameter:

\begin{center}
\begin{tabular}{llll}
Parameter & Doping sets $n$ & Crossover & Value\\
\hline
$T$ & below & $\sqrt6E_F/(\pi k_B)$ & 330 K\\
$N$ & above & $(\pi g/24)(k_BT/\hbar v)^2$ & 54.3 $\mu$m$^{-2}$\\
$v$ & above & $(k_BT/\hbar)\sqrt{\pi g/24N}$ & 163 km/s\\
$g$ & below & $(24N/\pi)(\hbar v/k_BT)^2$ & 36.8
\end{tabular}
\end{center}

The last row treats $g$ as a continuous scaling parameter. The chemical potential has its own crossover: the leading forms $\mu=E_F$ and \eqref{eq:highmu} meet at $k_BT=E_F/(4\ln2)$, or 153 K for the same doping. On heating, $\mu$ therefore leaves its degenerate asymptote at a lower crossover temperature than the density does.

\section*{Three doping levels in the well}

Solving \eqref{eq:neutral} numerically at 77 K for three chosen net dopings gives the following values, with energies in meV and densities in $\mu$m$^{-2}$:

\begin{center}
\begin{tabular}{rrrrr}
$N$ & $E_F$ & $\mu$ & $n$ & $p$\\
\hline
1000 & 36.5 & 34.5 & 1000.36 & 0.36\\
100 & 11.5 & 6.83 & 121.77 & 21.77\\
10 & 3.65 & 0.725 & 59.49 & 49.49
\end{tabular}
\end{center}

The first two dopings lie above $n_i$ and the third below it. For the first, the square-root form in \eqref{eq:lowmu} gives $\mu=$ 34.5 meV. For the third, the leading form in \eqref{eq:highmu} gives 0.725 meV. In the third row most electrons are thermal, and compensating the remaining donors completely would lower $n$ to 54.30 $\mu$m$^{-2}$, not to zero.

\section*{A small gap from a width error}

I take the critical width to mean zero gap, and represent a departure from it by a mass energy $M\geq0$:
\begin{equation}
E_\pm=\pm\sqrt{(\hbar vk)^2+M^2}.
\end{equation}
The gap is $2M$. Since $E\,dE=(\hbar v)^2k\,dk$, the density of states keeps its linear form outside the gap and vanishes inside. With $m=M/k_BT$, the neutral density is
\begin{equation}
n_i(M)=K\int_m^\infty\frac{x\,dx}{e^x+1}
=K\left[F_1(-m)+m\ln(1+e^{-m})\right].
\label{eq:mass}
\end{equation}
Expanding the integrand near zero, or keeping its exponential tail, gives the two limits
\begin{equation}
\frac{n_i(M)}{n_i(0)}=1-\frac{3m^2}{\pi^2}+\frac{m^3}{\pi^2}+\dots\quad(m\ll1),
\end{equation}
\begin{equation}
n_i(M)\simeq K(1+m)e^{-m}\quad(m\gg1).
\end{equation}
I define the crossover as the point where the gap has halved the neutral density. Equation~\eqref{eq:mass} puts it at $M=$ 1.89 $k_BT$. For an assumed $M=$ 5 meV this happens at 30.7 K, while at 77 K the ratio $n_i(M)/n_i(0)$ is 0.870.

In a doped well at $T=0$, the density is $g(\mu^2-M^2)/4\pi(\hbar v)^2$. Keeping $E_F$ as the massless value defined above, fixed $N$ requires
\begin{equation}
\mu=\sqrt{E_F^2+M^2}\simeq
\begin{cases}
E_F+M^2/2E_F, & M\ll E_F,\\
M+E_F^2/2M, & M\gg E_F.
\end{cases}
\end{equation}
The crossover is now $M=E_F$. For $N=$ 1000 $\mu$m$^{-2}$ and the same assumed mass, the upward shift of $\mu$ is 0.341 meV. The neutral well thus compares the gap with $k_BT$, and the doped well at zero temperature compares it with $E_F$.